# Exact Spanning Probability of a Narrow Oxide Lattice from a Transfer Matrix

## The question

A thin gate oxide under electrical stress slowly collects defects that can pass electrons on to one another. While they are few and scattered, the film still insulates. When some of them form an unbroken chain from cathode to anode, the current finds a path and the oxide breaks down. Given the density of defects, how probable is such a chain?

Random defect maps answer this with a statistical error. Relative to the probability itself, that error is largest at small failure probabilities, where reliability work needs the answer most. For a narrow oxide the probability can instead be computed without sampling, by sweeping along the film and remembering how the defects met so far are connected.

## The lattice model

Divide the oxide into cubic cells of edge $a$: $n$ layers across the thickness, $w$ cells across the strip and $N$ slices along it. There are $K=nwN$ cells and $M=wN$ columns running from cathode to anode. Each cell is defective with probability $p$, independently of the others, and sound with probability $q=1-p$. Two defects are connected if their cells share a face. Every defect in layer 1 touches the cathode, and every defect in layer $n$ touches the anode. The side walls and strip ends are free.

Breakdown means that one cluster touches both electrodes. Its probability is $P$, and $S=1-P$ is the survival probability. "Exact" below refers to this model.

## What must be remembered

Visit the cells slice by slice, and within a slice column by column from cathode to anode. At each of the $nw$ positions of the cross-section, keep the most recently visited cell. These cells form the frontier. A cell still to be visited can touch earlier cells only through the frontier, so the past matters only through the connections among frontier cells and electrodes. Label each frontier cell:

- 0: sound;
- 1: defective and joined to the cathode;
- 2: defective and joined to the anode;
- 3, 4, …: defective and in a floating cluster, with equal labels for equal clusters.

Floating clusters are numbered by first appearance, so that each connectivity pattern has one name. They need separate labels because a cluster may reach the frontier at two separated cells, be joined to the cathode through one, and later reach the anode through the other.

The smallest three-layer case can be counted by hand at the end of a complete slice; partway through a slice other patterns occur. For $w=1$, a sound middle cell leaves four choices for the outer cells. A defective middle cell with one defective outer cell gives two states. A defective middle cell alone gives three, since earlier slices may have joined it to the cathode, to the anode or to neither. Three defects in one column would span. The total is $4+2+3=9$ states.

## The update and the transfer matrix

Visiting a cell has two outcomes.

1. With weight $q$ it is sound, and the label at its position becomes 0.
2. With weight $p$ it is defective. Collect the nonzero labels of the old cell at the same position (its neighbour in the previous slice), of the cell below it in the same column, and of its neighbour in the previous column of the same slice. Add 1 if the new cell touches the cathode and 2 if it touches the anode. If both 1 and 2 are present, the oxide has broken down and the history is removed. Otherwise all collected labels merge: into 1 or 2 if that label is present, else into one floating label. If nothing was collected, the cell starts a new floating cluster.

As an example take $n=3$, $w=1$ and the frontier $(0,3,0)$, a lone middle defect. In the next slice let the first two cells be defective. The first touches the cathode, giving $(1,3,0)$. The second collects 3 from the previous slice and 1 from below, giving $(1,1,0)$. If the third is also defective, it collects 1 from below and 2 from the anode, and the history is removed.

For position $c$, let $E_c$ and $F_c$ be the matrices of zeros and ones that carry each old state to its new state for a sound and a defective cell. A removed history has a zero column in $F_c$. The vector of state probabilities is multiplied by $qE_c+pF_c$, so one slice gives

$$T=(qE_{nw}+pF_{nw})\cdots(qE_1+pF_1).$$

The sweep starts from an empty frontier $e_0$, which supplies no connections. Summing the surviving weight gives

$$S_N=\mathbf 1^{\mathsf T}T^N e_0,\qquad P_N=1-S_N .$$

The same sweep can count configurations. Let $b_k$ be the vector whose entries count surviving histories with $k$ defects. A sound cell leaves $k$ unchanged and a defective one raises it by one, so

$$b_k' = E_c\,b_k+F_c\,b_{k-1}.$$

With $B_k=\mathbf 1^{\mathsf T}b_k$ at the end, $S=\sum_k B_k p^kq^{K-k}$. These integers were tested against direct inspection of every configuration on lattices with $(n,w,N)=(3,2,3)$, $(4,2,2)$, $(4,1,5)$ and $(3,3,2)$, in all 1,638,400 configurations. They agreed for every defect number.

## Low defect density

Let $A_k$ be the number of spanning configurations with $k$ defects, and take $n\ge2$. A chain needs a defect in every layer, so $A_k=0$ for $k<n$. With $k=n$ there is one defect per layer, and successive defects share a face only if they lie in the same column. Hence $A_n=M$.

With $k=n+1$ there are two possibilities. A full column may be accompanied by one defect anywhere else, which gives $M(K-n)$ configurations. None is counted twice, because two full columns need $2n>n+1$ defects. Otherwise one layer holds two defects, and the chain uses them to step sideways into a neighbouring column. A step in layer 1 or layer $n$ would leave a full column, already counted, so $n-2$ layers remain. If $E$ is the number of neighbouring column pairs, there are $2E$ directed steps. Therefore

$$A_{n+1}=M(K-n)+2(n-2)E .$$

Insert this in $P=\sum_k A_kp^kq^{K-k}$, with $q^{K-n}=1-(K-n)p+O(p^2)$:

$$\begin{aligned}
P&=Mp^n-M(K-n)p^{n+1}\\
&\quad+[M(K-n)+2(n-2)E]p^{n+1}+O(p^{n+2})\\
&=Mp^n+2(n-2)E\,p^{n+1}+O(p^{n+2}).
\end{aligned}$$

The large terms proportional to $K$ cancel. Since $-\ln S=P+P^2/2+\cdots$ and $P^2$ begins at $p^{2n}$, with $2n\ge n+2$, the quantity $-\ln S$ has the same two leading terms.

On a rectangular strip, $E=N(w-1)+w(N-1)$.

## Two solvable cases

**Two layers.** A chain must cross the face between layer 1 and layer 2 somewhere, and the two cells at that face form a full column. The columns are independent, so for every width

$$S=(1-p^2)^M .$$

**Three layers, one cell wide.** A chain must pass through a run of adjacent defects in the middle layer. A run of $s$ cells is joined to the cathode if at least one of the $s$ cells below it is defective, and likewise for the anode. Each connection is absent with probability $q^s$, and both are absent with probability $q^{2s}$. The run fails to span with probability

$$g(s)=2q^s-q^{2s},\qquad g(0)=1 .$$

Classify the strip by its first middle run, which either ends at a sound cell or fills the strip:

$$S_N=\sum_{s=0}^{N-1}p^sq\,g(s)\,S_{N-1-s}+p^Ng(N),\qquad S_0=1 .$$

At large $N$ try $S_N\propto\lambda^N$ with $\lambda>pq$. The last term, of order $(pq)^N$, is then negligible, and the geometric sums give

$$1=\frac q\lambda\sum_{s\ge0}\left(\frac p\lambda\right)^s g(s)=\frac{2q}{\lambda-pq}-\frac{q}{\lambda-pq^2}.$$

Every term of the sum is positive and falls as $\lambda$ rises. The sum diverges at $\lambda\to pq$ and vanishes at $\lambda\to\infty$, so there is one solution above $pq$. Multiplying by both denominators,

$$\begin{aligned}
(\lambda-pq)(\lambda-pq^2)&=2q(\lambda-pq^2)-q(\lambda-pq)\\
&=q\lambda+pq^2-2pq^3 .
\end{aligned}$$

Collect powers of $\lambda$. The constant term is $pq^2(pq+2q-1)$, and $pq+2q-1=1-p-p^2$. Thus

$$\lambda^2-q(1+p+pq)\lambda+pq^2(1-p-p^2)=0,$$

and $\lambda$ is the larger root. To find its limit, call the left side $f(\lambda)$. Expansion gives $f(1)=p^3+p^4-p^5$ and $f'(1)=1-p+O(p^2)$, so

$$1-\lambda=\frac{f(1)}{f'(1)}+O(p^6)=p^3+2p^4+O(p^5).$$

This agrees with the path count, since a long one-cell-wide strip has one column and one neighbouring pair per slice. The transfer matrix was tested against the recursion for lengths up to 30, and against this root, at $p=0.1$, $0.35$ and $0.6$. It agreed with both.

## Long strips

For $0<p<1$, a slice of sound cells takes any state to the empty state. Every retained state can be reached from the empty state, which can also follow itself. Some power of $T$ therefore has all entries positive, and the Perron–Frobenius theorem gives a simple positive eigenvalue $\lambda$ larger in modulus than all others. Hence

$$S_N\simeq A\lambda^N,\qquad h_w=-\ln\lambda .$$

Here $h_w$ is the hazard per slice, and $A$ corrects for the strip ends. Relative to this term, the neglected ones fall exponentially with $N$. This is weakest-link scaling, derived here for growth in length at fixed width.

Growth in width also changes the share of side-wall columns, which have fewer neighbours. If $h_w$ approaches a straight line in $w$, its increment $h_w-h_{w-1}$ is the hazard per column of a wide film. That approach is judged numerically below.

## Time to breakdown

Suppose defects accumulate as $p\propto t^\alpha$. The Weibull slope is the slope of $\ln(-\ln S)$ against $\ln t$:

$$\beta=\alpha m,\qquad m=\frac{d\ln(-\ln S)}{d\ln p}.$$

At low density write $-\ln S=Mp^n(1+rp+\cdots)$ with $r=2(n-2)E/M$. Taking the logarithm and differentiating gives

$$m=n+rp+O(p^2).$$

At low density, sidesteps thus raise the slope above the value $\alpha n$ set by straight columns.

## Error analysis

**Rounding.** The sweep adds and multiplies non-negative numbers, so no cancellation occurs. If one update involves at most $C$ successive roundings per entry, the relative error of $S$ is at most about $CKu$, where $u$ is the unit roundoff. Forming $P=1-S$ turns this into a relative error $CKuS/P$, which becomes serious when $P$ is tiny. The cure is to add up the weight removed at each update. That sum is $P$ itself and contains only non-negative terms.

**Sampling.** With $R$ independent maps, the observed fraction has standard error $\sqrt{P(1-P)/R}$, or $\sqrt{(1-P)/(RP)}$ relative to $P$. A relative error of 1% at $P=0.01$ needs $R=0.99/(0.01\times10^{-4})\approx9.9\times10^5$ maps.

**Input density.** Put $H=-\ln S$. From $P=1-e^{-H}$ and $dH/dp=mH/p$,

$$\frac{dP}{dp}=\frac{SHm}{p},\qquad \frac{\delta P}{P}=\frac{SHm}{P}\,\frac{\delta p}{p}.$$

At the median $S=P$ and $H=\ln2$, so the amplification factor is $m\ln2$. With $m=3.24$, found below, a 1% error in $p$ changes $P$ by about 2.2%.

**Cost.** For three layers the number of slice states is 9, 65, 497 and 3753 at widths 1 to 4. Each added cell of width multiplies it by seven to eight, whereas the work grows only linearly with length. The method therefore suits narrow cross-sections.

## A 3 nm oxide strip

Take $a=1$ nm, $n=3$, $w=4$ and $N=60$: a strip 3 nm thick, 4 nm wide and 60 nm long. It has $K=720$, $M=240$ and $E=60\times3+4\times59=416$. Exact counting gives the coefficients 240 and $2\times416=832$, so

$$P=240p^3+832p^4+O(p^5).$$

The simulation draws random maps and floods outward from the cathode through face contacts. It uses no connectivity labels. With 20,000 maps at each occupancy:

| $p$ | exact $P$ | simulated $P$ | standard error |
|---|---|---|---|
| 0.0800 | 0.1451 | 0.1472 | 0.0025 |
| 0.1000 | 0.2747 | 0.2736 | 0.0032 |
| 0.1269 | 0.5000 | 0.5032 | 0.0035 |

All three differences are below one standard error.

The median occupancy is $p_{50}=0.1269$. Dividing by the cell volume $10^{-21}$ cm³ gives a defect density of $1.27\times10^{20}$ cm⁻³, counting one defect per defective cell. The two-term series for $-\ln S$ gives $0.490+0.215=0.705$ there, 1.8% above the exact $\ln2=0.693$. Nearly a third of the two-term sum comes from paths with a sidestep.

If only straight columns counted, $S$ would be $(1-p^3)^{240}$. At the exact median this predicts $P=0.388$ instead of 0.5, and its own median is 0.1423. With $\alpha=0.4$, median life would be overestimated by the factor $(0.1423/0.1269)^{2.5}\approx1.33$.

A separate simulated median, from 4000 maps, is 0.1258. Its standard error follows from $dP/dp=0.5\times0.693\times3.24/0.1269\approx8.85$ as $0.5/(\sqrt{4000}\times8.85)\approx0.0009$. The difference from the exact median is 1.2 standard errors.

**Slope.** One percent of strips fail at $p=0.0335$, where $m=3.105$; the first-order formula gives $3+(832/240)\times0.0335=3.116$. At the median $m=3.240$, while the formula gives 3.44, so higher terms matter there. The Weibull slopes are 1.24 and 1.30: between these points the plot bends slightly upward, so it is not one straight line. The rise does not continue: $m$ peaks near the median and falls slowly above it, to about 3.18 at 98% failure. The median time is $(0.1269/0.0335)^{2.5}\approx28$ times the time to one percent failure.

**Length and width.** At the median, $\lambda=0.988475$ and $A=1.0024$. The hazards per slice for widths 1 to 4 are 2.476, 5.482, 8.535 and 11.592, in units of $10^{-3}$. The last two increments, 3.053 and 3.057, differ by 0.13%, which supports using the last one for a wide film. It exceeds the strip's hazard per column, 2.898, by 5.5%. The path count explains most of this: a long strip of width 4 has $7/4$ neighbouring pairs per column and a wide film has 2, so the leading hazards are $p^3+3.5p^4$ and $p^3+4p^4$, which differ by 4.4%.

For a gate of 100 nm × 100 nm, with edges neglected, setting $10^4(h_4-h_3)=\ln2$ gives $p=0.0391$, or $3.9\times10^{19}$ cm⁻³. The larger area offers more places for a chain, and its median life is shorter than the strip's by a factor of 19.

## What the lattice leaves out

**Contact rule.** If cells also connect through edges and corners, the simulated median falls from 0.126 to about 0.041. This factor of 3.1 in density becomes about 17 in time for $\alpha=0.4$.

**Clustering.** Let each original defect also make each of its six face neighbours defective with probability $0.2/6$, if it is not so already, with the mean occupancy held at the median value. Original defects in a one-cell margin around the oxide are included, which keeps the mean occupancy uniform up to the boundaries. The simulated breakdown probability rises from 0.50 to 0.71.

**Incomplete chains.** Conduction does not wait for the last defect. For an electron at the cathode band edge, a field $F$ lowers the barrier as $\phi(x)=\phi_0-eFx$. The WKB transmission between $x_1$ and $x_2$, with mass $m_t$, is

$$\begin{aligned}
\mathcal T&=\exp\left[-\frac2\hbar\int_{x_1}^{x_2}\sqrt{2m_t\phi(x)}\,dx\right]\\
&=\exp\left[-\frac{4\sqrt{2m_t}}{3\hbar eF}\left(\phi_1^{3/2}-\phi_2^{3/2}\right)\right].
\end{aligned}$$

Take $\phi_0=3.1$ eV, $m_t=0.4$ electron masses and $F=10$ MV/cm, a drop of 1 eV per nm. Across the last cell the barrier falls from 1.1 to 0.1 eV, and $\mathcal T\approx8\times10^{-3}$. For the intact film $\mathcal T\approx7\times10^{-11}$, or about $2\times10^{-8}$ summed over 240 columns with one channel each. These are order-of-magnitude estimates for elastic tunnelling, with defect levels aligned to the electron energy and the field kept uniform. If a two-cell chain conducts well, most of the 3 V falls across the last cell instead. The barrier there drops from 3.1 to 0.1 eV within 1 nm, the exponent is one third of the intact film's, and $\mathcal T\approx4\times10^{-4}$. The local field would then be 30 MV/cm, beyond what SiO₂ normally withstands, so this case is a formal limit and not a lasting state of the film.

If a finished chain transmits with probability near one, the intact film is negligible beside it. In the uniform field, a chain lacking its last cell transmits about a hundredth as much as a finished one, but still a few hundred thousand times as much as the whole intact film. With the voltage concentrated on the gap, the two figures become about 1/2500 and 25,000. Two-layer chains from the cathode follow the two-layer formula: their probability is $1-(1-p_{50}^2)^{240}=0.98$ at the breakdown median, and their own median is $p=0.054$. In this model most strips would leak noticeably before they span.

**Beside a real oxide.** The thickness, barrier, mass, cell size and $\alpha$ are rough typical values for thin thermally grown SiO₂. The field is that of an accelerated test, well above normal operation, and a strip 4 nm wide is far narrower than an ordinary gate. Real defects have no cubic cells and need not form independently. The contact rule alone moves the strip's median density by about a factor of three. For the larger gate, which fails at a lower density, the factor is greater: with edge and corner contacts, a layer-1 cell away from the edges starts $9\times9=81$ three-defect chains instead of one, so the factor tends to $81^{1/3}\approx4.3$ as the density falls. This model uncertainty is far larger than the numerical error within the lattice. The full set of values is in the numerical output.

## Numbers as computed

```
configurations enumerated in tests: 1638400
oxide thickness: 3.0 nm; cell edge: 1.0 nm
strip width: 4 nm; length: 60 nm
cells: 720; columns: 240; neighbouring column pairs: 416
connectivity states, width 1 cells: 9
connectivity states, width 2 cells: 65
connectivity states, width 3 cells: 497
connectivity states, width 4 cells: 3753
coefficient of p^3: 240; of p^4: 832
random maps per occupancy: 20000
p = 0.08000: exact P = 0.14505, simulated P = 0.14715, standard error = 0.00249
p = 0.10000: exact P = 0.27469, simulated P = 0.27355, standard error = 0.00316
p = 0.12685: exact P = 0.50000, simulated P = 0.50320, standard error = 0.00354
median occupancy, exact: 0.12685
median defect density: 1.269e+20 cm^-3
median occupancy, straight columns only: 0.14234
straight-column P at exact median: 0.3876
occupancy at 1 percent breakdown: 0.03347
occupancy slope at 1 percent: 3.1049; at median: 3.2403
generation exponent alpha: 0.40
Weibull slope at 1 percent: 1.2420
Weibull slope at median: 1.2961
time ratio, median to 1 percent: 27.97
leading eigenvalue at median: 0.98847505; end factor A: 1.002368
hazard per slice, width 1 cells: 2.475746e-03
hazard per slice, width 2 cells: 5.482162e-03
hazard per slice, width 3 cells: 8.535000e-03
hazard per slice, width 4 cells: 1.159188e-02
hazard per column, strip: 2.897970e-03; wide film: 3.056879e-03
wide-film to strip hazard ratio: 1.0548
gate side: 100 nm; gate median occupancy: 0.03909
gate median defect density: 3.909e+19 cm^-3
median time ratio, strip to gate: 18.97
simulated median occupancy, face contacts: 0.1258
standard error of that median: 0.0009; maps: 4000
simulated median occupancy, edge and corner contacts: 0.0405
mean spawned neighbours per seed: 0.20
clustered defects: occupancy 0.12687, P = 0.7116
field: 10.0 MV/cm; barrier: 3.1 eV; mass: 0.40 m_e
WKB transmission, last cell at anode: 7.85e-03
WKB transmission, intact film: 6.58e-11
intact-film transmission summed over columns: 1.58e-08
P of two-layer chain from cathode at median: 0.9796
median occupancy for two-layer chain: 0.05370
```
